# Does equal bias-temperature stress cancel offset drift in a matched pair?

**Question**

I have two identically drawn p-channel transistors, each with a 200 nm × 60 nm gate, an inversion thickness of 2.2 nm and nitrided SiO$_2$ as gate insulator. Both gates see the same negative bias at 398 K for $10^4$ s. My ageing model assigns one threshold shift to a given bias, time and temperature, so the two shifts subtract to nothing and I have budgeted no offset drift. Is that justified? If some drift remains, would it average away on repeating the stress, and could I do better by stressing only one device?

**Answer**

Your ageing model predicts a mean. Subtracting two devices subtracts their means, but it does not subtract their fluctuations, and in small transistors the fluctuations are large.

**What subtraction does**

Let $A$ and $B$ be the increases of threshold magnitude in the two devices, and let $D=A-B$ be the offset drift, measured from the offset before stress. Averages run over a population of nominally identical pairs. Then

$$E[D]=E[A]-E[B],\qquad \mathrm{Var}\,D=\mathrm{Var}\,A+\mathrm{Var}\,B-2\,\mathrm{Cov}(A,B).$$

The minus sign in $D$ is squared in the variance, so it survives only in the covariance. Equal design and equal stress give $E[A]=E[B]$ and $\mathrm{Var}\,A=\mathrm{Var}\,B$. If the traps of one device are independent of those of the other, the covariance vanishes and

$$E[D]=0,\qquad \mathrm{Var}\,D=2\,\mathrm{Var}\,A .$$

This needs no trap model beyond a finite variance. The zero is a statement about the population; it does not say that your pair stays put.

**How large the variance is**

Take traps that are empty before stress and act independently. Their number in a device is Poisson distributed with mean $M$, and trap $i$ is charged at readout with probability $p_i$. The generating function of the charged number $n$ is

$$E[z^n]=\exp\{M(E[1-p+pz]-1)\}=\exp\{M E[p]\,(z-1)\},$$

which is again Poisson, with mean $N=M E[p]$. A wide spread of time constants does not alter this.

Let each charged trap raise the threshold by an independent step $\delta$, exponentially distributed with mean $\eta$, so that $\mathrm{Var}\,\delta=\eta^2$. For a sum of $n$ steps,

$$E[A]=N\eta,\qquad \mathrm{Var}\,A=E[n]\,\mathrm{Var}\,\delta+\mathrm{Var}(n)\,\eta^2=N\eta^2+N\eta^2=2N\eta^2 .$$

Therefore

$$\sigma_D^2=4N\eta^2=4\eta\,E[A].$$

If all steps had the same height $\eta$, the term in $\mathrm{Var}\,\delta$ would drop out and $\sigma_D^2$ would be $2N\eta^2$. The size depends on the step law; the doubling does not.

**Your transistors**

A sheet of charge $q$ spread over the gate area $WL$ shifts the threshold by $q/(C'WL)$, where $C'=3.9\,\varepsilon_0/(2.2\ \mathrm{nm})$ is the capacitance per area. This is 0.851 mV. A trap above a critical part of the uneven current path acts more strongly, so I take a mean enhancement $r=2$, giving $\eta=1.70$ mV. With an assumed $1.5\times10^{11}$ charged traps per cm$^2$ and an area of $1.2\times10^{-10}$ cm$^2$, $N=18$. Hence

$$E[A]=18\times1.70\ \mathrm{mV}=30.6\ \mathrm{mV},$$
$$\sigma_A=\sqrt{36}\times1.70\ \mathrm{mV}=10.2\ \mathrm{mV},\qquad \sigma_D=\sqrt{72}\times1.70\ \mathrm{mV}=14.4\ \mathrm{mV}.$$

The common 31 mV is gone from the mean offset, but the rms drift of a pair is nearly half that amount. For exponential steps $\sigma_D/E[A]=2/\sqrt N$, so, relative to the common shift, the cancellation you expected is approached when each device holds very many charged traps.

**Tails**

One exponential step has characteristic function $1/(1-ik\eta)$. Averaging its $n$th power over the Poisson number gives

$$\varphi_A(k)=\exp\left[N\left(\frac{1}{1-ik\eta}-1\right)\right]=\exp\left[\frac{N\,ik\eta}{1-ik\eta}\right].$$

For independent devices $\varphi_D(k)=\varphi_A(k)\,\varphi_A(-k)$. The exponents add to

$$N\,ik\eta\,\frac{(1+ik\eta)-(1-ik\eta)}{1+k^2\eta^2}=-\frac{2Nk^2\eta^2}{1+k^2\eta^2}.$$

Expanding, $\ln\varphi_D=-2Nk^2\eta^2+2Nk^4\eta^4-\dots$. Comparison with $-\kappa_2k^2/2+\kappa_4k^4/24$ gives $\kappa_2=4N\eta^2$ and $\kappa_4=48N\eta^4$. The excess kurtosis is $\kappa_4/\kappa_2^2=3/N$, here 0.17.

To obtain probabilities, integrate the inverse Fourier transform of $\varphi_D$ over $-x<D<x$:

$$P(|D|>x)=1-\frac{2}{\pi}\int_0^\infty\frac{\sin kx}{k}\,\varphi_D(k)\,dk .$$

Numerical integration gives $3.7\times10^{-3}$ beyond $3\sigma_D$, against $2.7\times10^{-3}$ for a normal law. Beyond $4\sigma_D$, or 58 mV, it gives $1.8\times10^{-4}$ against $6.3\times10^{-5}$. A normal law with the right variance thus underestimates the $4\sigma_D$ failures by a factor of about 2.8 in this model.

**Repeating the stress**

Repetition on one pair does not sample the population if the traps stay where they are. I assume this here and leave out traps created or lost between runs. Suppose the pair recovers fully between two runs. This is an idealization. With the emission times used below, 35% of the traps charged at readout are still charged after $10^4$ s and 16% after $10^6$ s, so full recovery needs more than $10^8$ s or accelerated emission. For a given set of traps the runs are independent, and the mean shift of a device is $\sum_i p_i\delta_i$. A Poisson sum of independent terms $X_i$ has variance $M E[X^2]$, and $E[\delta^2]=2\eta^2$. With $p_i$ independent of $\delta_i$,

$$\mathrm{Cov}(A_1,A_2)=\mathrm{Var}\Big(\sum_i p_i\delta_i\Big)=2M\eta^2E[p^2],\qquad \mathrm{Var}\,A=2M\eta^2E[p].$$

Both quantities double for the pair, so the two drifts $D_1$ and $D_2$ have correlation $E[p^2]/E[p]$.

For a number, take $p=(1-e^{-t_s/\tau_c})\,e^{-t_r/\tau_e}$ with stress time $t_s=10^4$ s and read delay $t_r=10^{-3}$ s. Let the capture time $\tau_c$ be spread uniformly in its logarithm from $10^{-6}$ to $10^{12}$ s, and the emission time $\tau_e$ independently from $10^{-4}$ to $10^{8}$ s. Numerical averaging gives $E[p]=0.51$ and a correlation of 0.94. Most traps are nearly certain either to be charged or to be empty at readout, so the drift is mostly a fixed property of the pair. The rms difference between two runs is $\sqrt{2(1-0.9435)}\,\sigma_D\approx4.9$ mV. Averaging runs removes part of that smaller fluctuation and leaves the frozen drift. Measuring the offset after a stress and correcting it removes the whole drift of that run only while the trap occupation stays the same. In this model about 28% of the traps charged at 1 ms have emptied by 1 s, so a correction made at 1 ms is then wrong by about $\sqrt{0.28}\,\sigma_D\approx7.6$ mV rms.

Shorter stress helps less than the mean suggests. With the same traps, 1 s of stress gives $E[A]=18.7$ mV and $\sigma_D=\sqrt{4\times1.70\times18.7}\approx11.3$ mV. The mean has fallen by 39% and the spread by 22%. These percentages belong to the log-uniform capture times, which make the mean grow only logarithmically (an effective exponent of about 0.05 between 1 s and $10^4$ s). Measured shifts usually follow a steeper power law. For $E[A]\propto t^{1/6}$ the mean would fall by 78% and the spread by 54%. What carries over is $\sigma_D\propto\sqrt{E[A]}$ at fixed $\eta$.

**Stressing only one device**

The mean-square offset drift is then $E[A^2]=(E[A])^2+\mathrm{Var}\,A=N^2\eta^2+2N\eta^2$, while balanced stress gives $4N\eta^2$. For exponential steps, balanced stress is better when

$$4N<N^2+2N\quad\Longleftrightarrow\quad N>2 .$$

For your pair the rms values are 32.3 mV one-sided and 14.4 mV balanced, so keep the stress balanced if the drift is left uncorrected. With one charged trap per device on average, the order reverses: the mean squares are $3\eta^2$ one-sided and $4\eta^2$ balanced. Removing a small mean is then not worth a second source of fluctuation.

The comparison changes if you use your ageing model to subtract the predicted mean from the one-sided drift. With an exact prediction, and no variation of trap density from pair to pair, only $\sigma_A=10.2$ mV remains, less than the balanced 14.4 mV. An error in the predicted mean adds in quadrature, and the advantage is lost once that error exceeds 10.2 mV, a third of the mean shift. Balanced stress needs no such prediction.

**What a larger gate buys**

Insert $\eta=rq/(C'WL)$ and $N=nWL$, where $n$ is the charged-trap density:

$$E[A]=\frac{nrq}{C'},\qquad \sigma_D=\frac{K}{\sqrt{WL}},\qquad K=\frac{2rq\sqrt n}{C'}=1.58\ \mathrm{mV\,\mu m}.$$

At fixed $n$, $r$ and $C'$, a larger gate leaves the mean shift alone and reduces the pair drift. Reaching $\sigma_D=5$ mV takes $(1.58/5)^2=0.10\ \mathrm{\mu m^2}$, about eight times your present $0.012\ \mathrm{\mu m^2}$.

**When the factor is not two**

Suppose the trap density varies from pair to pair but is common to both members. Replace $N$ by $NG$, with $E[G]=1$ and $\mathrm{Var}\,G=c^2$. The variance of $A$ is the average variance at fixed $G$ plus the variance of the mean:

$$\mathrm{Var}\,A=2N\eta^2+c^2N^2\eta^2,\qquad \mathrm{Cov}(A,B)=c^2N^2\eta^2 .$$

The shared term cancels in the difference and $\mathrm{Var}\,D$ remains $4N\eta^2$. The ratio becomes $2(1-\rho)$ with $\rho=c^2N/(2+c^2N)$. For $c=0.10$, $\rho=0.083$ and the ratio is 1.83. If you infer $\sigma_D$ by doubling a variance measured across many wafers, you therefore overestimate it.

**How far to trust the 14 mV**

The parameters are rough values for a small logic transistor under accelerated stress. For a pair with a larger gate, $\sigma_D$ should be rescaled as $1/\sqrt{WL}$, at the same charged-trap density. I assume a stress overdrive $V_{ov}=1.2$ V. Dividing it by 2.2 nm and adding the field of the depletion charge (donor density $3\times10^{17}$ cm$^{-3}$, band bending 0.8 V) gives an oxide field of 6.3 MV/cm, below a rough breakdown value of 10 MV/cm. That doping is low for a bulk 60 nm gate, since its depletion depth is about 60 nm. With $2\times10^{18}$ cm$^{-3}$ (band bending 0.89 V, depth 24 nm) the field is 7.7 MV/cm, still below that value but with less margin. Real devices break the assumption of independent traps within one device, because charge already trapped lowers the field for later capture. Let the mean shift grow as the cube of the overdrive, and linearize the capture rate as $N(1-3V/V_{ov})$, where $V$ is the shift so far and a progress variable $s$ runs from 0 to 1 during stress. With $g=3N\eta/V_{ov}=0.0766$,

$$\frac{dE[V]}{ds}=N\eta-gE[V],\qquad \frac{d\,\mathrm{Var}\,V}{ds}=-2g\,\mathrm{Var}\,V+2\eta^2Ne^{-gs}.$$

The last term contains the mean capture rate $Ne^{-gs}$, which follows from the first equation. Integrating to $s=1$ multiplies $2N\eta^2$ by $e^{-2g}(e^g-1)/g=0.89$. This lowers $\sigma_D$ by about 6%, to 13.6 mV, but it also multiplies the mean by $(1-e^{-g})/g=0.96$, so that only 17.3 traps are charged. If the rate is raised to keep 18 charged traps, as assumed above, the reduction is about 3.9%, to 13.9 mV. If only the charge-sheet part of each step lowers the oxide field, the reduction is 1 to 2%. The devices remain independent of each other, so the factor two stays.

Slightly unequal stress restores a mean drift. With an assumed time-zero offset spread of 22.8 mV, a pair whose device $A$ starts one such spread higher in threshold magnitude has less overdrive on $A$, and its expected drift is $-g\times22.8\ \mathrm{mV}\approx-1.7$ mV. If the mean shift is thermally activated with 0.08 eV, a device 1 K hotter than its partner drifts 0.18 mV more on average. Both are small beside 14 mV. What your budget lacks is the random term.

Numbers in the example were calculated in double precision.
